# Weak temperature dependence of growth rate and the surface-reaction barrier: a program that tests the result

```python
# Result under test: for a surface reaction fed through a stagnant gas film,
#   flux J = C / (1/h + 1/k),
#   E_app = f*E + (1-f)*m*kB*T - kB*T,   f = 1/(1 + k/h),
# so a large barrier E is hidden when k >> h.
# C: precursor concentration outside the film; h = D/d: transfer coefficient;
# D: diffusivity, proportional to T^m; d: film thickness;
# k: first-order surface rate constant with barrier E;
# E_app = kB*T^2 * d ln(growth rate)/dT at fixed mole fraction and pressure.
# Example: silicon from dilute SiCl4 in hydrogen, illustrative parameters.
# The prefactor of k is not typical: it is about 1e4 times the molecular impact
# rate per unit concentration (about 1e4 cm/s). The weak slope depends on it:
# with 1e7 cm/s and the same barrier, E_app at T_MID would be about 0.75 eV.
# Lengths are in cm, energies in eV, temperatures in K, times in s.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

KB = const.k / const.e
BARRIER = 1.8
PREFACTOR = 1.0e8
D_300 = 0.3
M_EXP = 1.75
FILM = 1.0
MOLE_FRACTION = 0.005
PRESSURE = const.atm
T_LOW, T_MID, T_HIGH = 1423.0, 1473.0, 1523.0
T_COOL = 1023.0
lattice_cm = 100 * const.physical_constants['lattice parameter of silicon'][0]
SI_DENSITY = 8 / lattice_cm**3
K_MID = PREFACTOR * np.exp(-BARRIER / (KB * T_MID))


def rate_constant(T, barrier=BARRIER):
    """Surface rate constant; all barriers share the same value at T_MID."""
    return K_MID * np.exp(-barrier / KB * (1 / T - 1 / T_MID))


def diffusivity(T):
    return D_300 * (T / 300.0)**M_EXP


def gas_density(T):
    return PRESSURE / (const.k * T) * 1e-6


def grid_flux(T, film=FILM, barrier=BARRIER, cells=60):
    """Flux from the discretized diffusion equation with a reactive wall."""
    conductance = diffusivity(T) / (film / cells)
    matrix = np.zeros((cells, cells))
    source = np.zeros(cells)
    matrix[0, 0] = 1 + rate_constant(T, barrier) / conductance
    matrix[0, 1] = -1
    for i in range(1, cells):
        matrix[i, i - 1] = -1
        matrix[i, i] = 2
        if i < cells - 1:
            matrix[i, i + 1] = -1
    source[-1] = 1
    profile = np.linalg.solve(matrix, source)
    supply = MOLE_FRACTION * gas_density(T)
    return supply * conductance * (1 - profile[-1])


def series_flux(T, film=FILM, barrier=BARRIER):
    h = diffusivity(T) / film
    k = rate_constant(T, barrier)
    return MOLE_FRACTION * gas_density(T) / (1 / h + 1 / k)


def apparent_energy(flux_function, T, step=0.5):
    change = np.log(flux_function(T + step) / flux_function(T - step))
    return KB * T**2 * change / (2 * step)


def formula_energy(T, film=FILM, barrier=BARRIER):
    share = 1 / (1 + rate_constant(T, barrier) * film / diffusivity(T))
    return share * barrier + (1 - share) * M_EXP * KB * T - KB * T


def transfer_sensitivity(T, step=1e-3):
    thin = grid_flux(T, FILM * np.exp(-step))
    thick = grid_flux(T, FILM * np.exp(step))
    return np.log(thin / thick) / (2 * step)


def recovered_barrier(T, energy, sensitivity):
    thermal = KB * T
    return (energy + thermal - sensitivity * M_EXP * thermal) / (1 - sensitivity)


# Series law and apparent energy against the discretized diffusion problem
T_cross = brentq(lambda T: rate_constant(T) - diffusivity(T) / FILM, 900, 1500)
for T in (T_COOL, T_cross, T_MID):
    for barrier in (0.0, 0.9, 1.8):
        numeric = grid_flux(T, barrier=barrier)
        assert abs(numeric / series_flux(T, barrier=barrier) - 1) < 1e-9
        slope = apparent_energy(lambda t: grid_flux(t, barrier=barrier), T)
        assert abs(slope - formula_energy(T, barrier=barrier)) < 1e-5

# Limits of a very thin and a very thick film
thin_energy = apparent_energy(lambda t: grid_flux(t, film=1e-4), T_MID)
thick_energy = apparent_energy(lambda t: grid_flux(t, film=1e3), T_MID)
assert abs(thin_energy - (BARRIER - KB * T_MID)) < 0.01
assert abs(thick_energy - (M_EXP - 1) * KB * T_MID) < 0.001

# Sensitivity to transfer and recovery of the hidden barrier
k_mid, h_mid = rate_constant(T_MID), diffusivity(T_MID) / FILM
damkohler = k_mid / h_mid
energy_mid = apparent_energy(grid_flux, T_MID)
energy_cross = apparent_energy(grid_flux, T_cross)
sens_mid = transfer_sensitivity(T_MID)
sens_cross = transfer_sensitivity(T_cross)
assert abs(sens_mid - damkohler / (1 + damkohler)) < 1e-5
found_mid = recovered_barrier(T_MID, energy_mid, sens_mid)
found_cross = recovered_barrier(T_cross, energy_cross, sens_cross)
assert abs(found_mid - BARRIER) < 1e-3
assert abs(found_cross - BARRIER) < 1e-3
wrong_mid = [recovered_barrier(T_MID, energy_mid, sens_mid + e)
             for e in (-0.02, 0.02)]
wrong_cross = [recovered_barrier(T_cross, energy_cross, sens_cross + e)
               for e in (-0.02, 0.02)]
assert np.ptp(wrong_mid) > 3 * np.ptp(wrong_cross)

# Low-barrier rival without transport resistance, fitted inside the window
temperatures = np.linspace(T_LOW, T_HIGH, 11)
effective = np.array([grid_flux(T) / (MOLE_FRACTION * gas_density(T))
                      for T in temperatures])
line = np.polyfit(1 / (KB * temperatures), np.log(effective), 1)
rival_barrier = -line[0]
fit = np.exp(np.polyval(line, 1 / (KB * temperatures)))
misfit = np.max(np.abs(fit / effective - 1))
assert misfit < 0.01 and rival_barrier < 0.25 * BARRIER
rival_cool = (np.exp(np.polyval(line, 1 / (KB * T_COOL)))
              * MOLE_FRACTION * gas_density(T_COOL))
cool_ratio = rival_cool / grid_flux(T_COOL)
assert cool_ratio > 3
half_film_gain = grid_flux(T_MID, FILM / 2) / grid_flux(T_MID)
assert abs(half_film_gain - 2 * (1 + damkohler) / (2 + damkohler)) < 1e-8

# Neglected: temperature gradient in the film and thermal diffusion.
# The thermal diffusion factor SORET is set low: kinetic theory gives about
# 1.0 to 1.5 for dilute SiCl4 in H2. A factor of 1 would lower the flux factor
# to about 0.44 and E_app to about 0.09 eV.
T_EDGE, SORET = 600.0, 0.5


def graded_flux(T, soret=SORET):
    def local_temperature(x):
        return T + (T_EDGE - T) * x
    wall_cd = gas_density(T) * diffusivity(T)

    def resistance(x):
        t = local_temperature(x)
        return (t / T_EDGE)**soret * wall_cd / (gas_density(t) * diffusivity(t))
    film_part = FILM / wall_cd * quad(resistance, 0, 1)[0]
    wall_part = (T / T_EDGE)**soret / (rate_constant(T) * gas_density(T))
    return MOLE_FRACTION / (film_part + wall_part)


for soret in (0.0, SORET):
    trial = graded_flux(T_MID, soret)

    def gradient(x, y):
        t = T_MID + (T_EDGE - T_MID) * x
        return (trial * FILM / (gas_density(t) * diffusivity(t))
                - soret * y * (T_EDGE - T_MID) / t)
    start = trial / (k_mid * gas_density(T_MID))
    path = solve_ivp(gradient, (0, 1), [start], rtol=1e-10, atol=1e-14)
    assert abs(path.y[0, -1] / MOLE_FRACTION - 1) < 1e-6
flux_mid = grid_flux(T_MID)
graded_ratio = graded_flux(T_MID, 0.0) / flux_mid
soret_ratio = graded_flux(T_MID) / flux_mid
graded_energy = apparent_energy(graded_flux, T_MID)
assert graded_energy < energy_mid

# Neglected: thickness growing as sqrt(viscosity/velocity), about T^0.35
THICKENING = 0.35
thickening_energy = apparent_energy(
    lambda t: grid_flux(t, FILM * (t / T_MID)**THICKENING), T_MID)

# Neglected: one net molecule leaves the surface per deposited atom
stefan_scaled_flux = np.log1p(MOLE_FRACTION)
stefan_path = solve_ivp(lambda x, y: stefan_scaled_flux * (1 + y), (0, 1),
                        [0.0], rtol=1e-10, atol=1e-14)
assert abs(stefan_path.y[0, -1] / MOLE_FRACTION - 1) < 1e-6
stefan_loss = 1 - stefan_scaled_flux / MOLE_FRACTION

# Neglected: depletion along the susceptor, gas speed referred to 300 K
SPEED, HEIGHT, LENGTH = 40.0, 5.0, 20.0
depletion = flux_mid * LENGTH / (
    MOLE_FRACTION * gas_density(300.0) * SPEED * HEIGHT)

# Neglected: Si + 2 HCl -> SiCl2 + H2, equilibrium estimate at the surface
ETCH_H, ETCH_S, D_HCL_300 = 0.2, 2.0e-4, 0.8


def etch_share(T):
    consumed = grid_flux(T) * FILM / (gas_density(T) * diffusivity(T))
    hcl = 4 * consumed * D_300 / D_HCL_300
    equilibrium = np.exp(-(ETCH_H - T * ETCH_S) / (KB * T))
    return equilibrium * hcl**2 / consumed


etch_energy = apparent_energy(lambda t: grid_flux(t) * (1 - etch_share(t)), T_MID)

# Neglected: unimolecular breakdown of SiCl4 during diffusion
BREAK_E, BREAK_A = 4.7, 1.0e15
breakdown = (BREAK_A * np.exp(-BREAK_E / (KB * T_MID))
             * FILM**2 / (2 * diffusivity(T_MID)))


def growth(flux):
    return flux / SI_DENSITY * 1e4 * 60


print(f"Surface barrier E: {BARRIER:.2f} eV")
print(f"Rate prefactor k0: {PREFACTOR:.1e} cm/s")
print(f"Diffusivity at 300 K: {D_300:.2f} cm2/s, exponent m: {M_EXP:.2f}")
print(f"Film thickness: {FILM:.1f} cm")
print(f"Pressure: {PRESSURE / const.torr:.0f} Torr")
print(f"SiCl4 mole fraction: {MOLE_FRACTION:.4f}")
print(f"Silicon atom density: {SI_DENSITY:.3e} cm^-3")
print(f"Window: {T_LOW:.0f} to {T_HIGH:.0f} K, middle {T_MID:.0f} K")
print(f"kB*T at middle: {KB * T_MID:.4f} eV")
print(f"Diffusivity at middle: {diffusivity(T_MID):.3f} cm2/s")
print(f"k at middle: {k_mid:.2f} cm/s")
print(f"h at middle: {h_mid:.3f} cm/s")
print(f"Da = k/h at middle: {damkohler:.2f}")
print(f"Reaction share f at middle: {1 / (1 + damkohler):.4f}")
print(f"SiCl4 supply at middle: {MOLE_FRACTION * gas_density(T_MID):.3e} cm^-3")
print(f"Flux at middle: {flux_mid:.3e} cm^-2 s^-1")
for T in (T_COOL, T_LOW, T_MID, T_HIGH):
    print(f"Growth at {T:.0f} K: {growth(grid_flux(T)):.4f} um/min")
print(f"E_app at middle: {energy_mid:.4f} eV")
print(f"E_app at {T_COOL:.0f} K: {apparent_energy(grid_flux, T_COOL):.4f} eV")
print(f"Thick-film limit of E_app: {(M_EXP - 1) * KB * T_MID:.4f} eV")
print(f"Thin-film limit of E_app: {BARRIER - KB * T_MID:.4f} eV")
for barrier in (0.0, 0.9, 1.8):
    ratio = grid_flux(T_HIGH, barrier=barrier) / grid_flux(T_LOW, barrier=barrier)
    print(f"E={barrier:.1f} eV: E_app {formula_energy(T_MID, barrier=barrier):.4f} eV,"
          f" window growth ratio {ratio:.4f}")
print(f"Crossover k=h: {T_cross:.1f} K, E_app {energy_cross:.4f} eV")
print(f"Rival barrier (no film resistance): {rival_barrier:.4f} eV")
print(f"Largest rival misfit in window: {100 * misfit:.2f} %")
print(f"Rival/true growth at {T_COOL:.0f} K: {cool_ratio:.2f}")
print(f"Growth gain, half film thickness: {half_film_gain:.4f}")
print(f"Sensitivity S at middle: {sens_mid:.4f}")
print(f"Sensitivity S at crossover: {sens_cross:.4f}")
print(f"Recovered E, middle: {found_mid:.4f} eV")
print(f"Recovered E, crossover: {found_cross:.4f} eV")
print(f"Middle, S off by -0.02/+0.02: {wrong_mid[0]:.2f}/{wrong_mid[1]:.2f} eV")
print(f"Crossover, same errors: {wrong_cross[0]:.2f}/{wrong_cross[1]:.2f} eV")
print(f"Gas edge: {T_EDGE:.0f} K, thermal diffusion factor (low guess): {SORET:.1f}")
print(f"Flux factor, temperature gradient only: {graded_ratio:.3f}")
print(f"Flux factor, with thermal diffusion: {soret_ratio:.3f}")
print(f"E_app with both: {graded_energy:.4f} eV")
print(f"E_app if film grows as T^{THICKENING:.2f}: {thickening_energy:.4f} eV")
print(f"Net molar flow, flux loss: {100 * stefan_loss:.2f} %")
print(f"Gas speed {SPEED:.0f} cm/s, height {HEIGHT:.0f} cm, length {LENGTH:.0f} cm")
print(f"Precursor depletion estimate: {100 * depletion:.1f} %")
print(f"Etch enthalpy {ETCH_H:.1f} eV, entropy {1000 * ETCH_S:.1f} meV/K")
print(f"HCl diffusivity at 300 K: {D_HCL_300:.1f} cm2/s")
print(f"SiCl2 etch-back estimate: {100 * etch_share(T_MID):.2f} %")
print(f"E_app with etch-back: {etch_energy:.4f} eV")
print(f"SiCl4 breakdown: barrier {BREAK_E:.1f} eV, prefactor {BREAK_A:.0e} s^-1")
print(f"SiCl4 breakdown estimate: {100 * breakdown:.2f} %")
print("success")
```

Output:

```
Surface barrier E: 1.80 eV
Rate prefactor k0: 1.0e+08 cm/s
Diffusivity at 300 K: 0.30 cm2/s, exponent m: 1.75
Film thickness: 1.0 cm
Pressure: 760 Torr
SiCl4 mole fraction: 0.0050
Silicon atom density: 4.994e+22 cm^-3
Window: 1423 to 1523 K, middle 1473 K
kB*T at middle: 0.1269 eV
Diffusivity at middle: 4.859 cm2/s
k at middle: 69.41 cm/s
h at middle: 4.859 cm/s
Da = k/h at middle: 14.29
Reaction share f at middle: 0.0654
SiCl4 supply at middle: 2.491e+16 cm^-3
Flux at middle: 1.131e+17 cm^-2 s^-1
Growth at 1023 K: 0.0555 um/min
Growth at 1423 K: 1.2784 um/min
Growth at 1473 K: 1.3591 um/min
Growth at 1523 K: 1.4247 um/min
E_app at middle: 0.1984 eV
E_app at 1023 K: 1.6293 eV
Thick-film limit of E_app: 0.0952 eV
Thin-film limit of E_app: 1.6731 eV
E=0.0 eV: E_app 0.0807 eV, window growth ratio 1.0441
E=0.9 eV: E_app 0.1395 eV, window growth ratio 1.0778
E=1.8 eV: E_app 0.1984 eV, window growth ratio 1.1145
Crossover k=h: 1216.2 K, E_app 0.8869 eV
Rival barrier (no film resistance): 0.3283 eV
Largest rival misfit in window: 0.30 %
Rival/true growth at 1023 K: 11.28
Growth gain, half film thickness: 1.8772
Sensitivity S at middle: 0.9346
Sensitivity S at crossover: 0.5000
Recovered E, middle: 1.8000 eV
Recovered E, crossover: 1.8000 eV
Middle, S off by -0.02/+0.02: 1.43/2.49 eV
Crossover, same errors: 1.74/1.87 eV
Gas edge: 600 K, thermal diffusion factor (low guess): 0.5
Flux factor, temperature gradient only: 0.750
Flux factor, with thermal diffusion: 0.582
E_app with both: 0.1148 eV
E_app if film grows as T^0.35: 0.1569 eV
Net molar flow, flux loss: 0.25 %
Gas speed 40 cm/s, height 5 cm, length 20 cm
Precursor depletion estimate: 9.2 %
Etch enthalpy 0.2 eV, entropy 0.2 meV/K
HCl diffusivity at 300 K: 0.8 cm2/s
SiCl2 etch-back estimate: 2.22 %
E_app with etch-back: 0.1916 eV
SiCl4 breakdown: barrier 4.7 eV, prefactor 1e+15 s^-1
SiCl4 breakdown estimate: 0.85 %
success
```
